# Balancing Fourth-Power Spherical Aberration with Defocus: a program that tests the result

```python
"""Fourth-power spherical aberration balanced by defocus on a circular pupil.

Result under test: for W = A*rho^4 + B*rho^2, with uniform area weight on
0 <= rho <= 1 and piston removed, the variance is A^2/180 + (A+B)^2/12.
The optimum B = -A therefore reduces the RMS error exactly fourfold.

A, B : spherical and defocus coefficients, nm of optical path
rho  : pupil radius divided by the pupil edge radius
NA   : numerical aperture;  z : focus shift away from the lens, nm
Lengths are in nm. Lens and resist values are rough typical ones.
"""
import numpy as np
from scipy.optimize import minimize_scalar, brentq

wavelength, NA, A = 13.5, 0.33, 1.0
resist_thickness, pitch, flare = 30.0, 60.0, 0.04
immersion_NA, water_index = 1.35, 1.44
obscuration = 0.20
k = 2 * np.pi / wavelength

nodes, gauss = np.polynomial.legendre.leggauss(200)
rho = (nodes + 1) / 2
area = gauss * rho                      # normalised area weight


def rms(path, weight=area):
    p = weight / np.sum(weight)
    mean = np.sum(p * path)
    return np.sqrt(np.sum(p * (path - mean)**2))


def refocus(path, defocus, weight=area):
    """Least-squares defocus amount, and RMS reduction factor."""
    p = weight / np.sum(weight)
    u = path - np.sum(p * path)
    v = defocus - np.sum(p * defocus)
    amount = -np.sum(p * u * v) / np.sum(p * v * v)
    return amount, rms(path, weight) / rms(path + amount * defocus, weight)


# Variance law, optimum and fourfold reduction, from direct quadrature
spherical = A * rho**4
for B in (-2.5 * A, -2 * A, -A, -0.3 * A, 0.0, 0.8 * A):
    law = np.sqrt(A**2 / 180 + (A + B)**2 / 12)
    assert abs(rms(spherical + B * rho**2) - law) < 1e-12
search = minimize_scalar(lambda B: rms(spherical + B * rho**2),
                         bounds=(-3 * A, 2 * A), method="bounded",
                         options={"xatol": 1e-9})
B_best = search.x
rms_before, rms_after = rms(spherical), search.fun
assert abs(B_best + A) < 1e-5
assert abs(rms_before - 2 * A / (3 * np.sqrt(5))) < 1e-12
assert abs(rms_after - A / (6 * np.sqrt(5))) < 1e-9
assert abs(rms_before / rms_after - 4) < 1e-7

# The two parts of the decomposition are uncorrelated
part_q = rho**4 - rho**2 + 1 / 6
part_d = rho**2 - 1 / 2
assert abs(np.sum(area * part_q * part_d)) < 1e-13
assert abs(np.sum(area * part_q)) < 1e-13
assert abs(np.sum(area * part_d)) < 1e-13

# Piston counted as an error: a different optimum
def raw(B):
    return np.sqrt(np.sum(area * (spherical + B * rho**2)**2))


raw_search = minimize_scalar(raw, bounds=(-3 * A, 2 * A), method="bounded",
                             options={"xatol": 1e-9})
raw_factor_same_B = raw(0) / raw(-A)
raw_factor_best = raw(0) / raw_search.fun
assert abs(raw_search.x + 0.75 * A) < 1e-5
assert abs(raw_factor_best - 4) < 1e-7
assert abs(raw_factor_same_B - np.sqrt(6)) < 1e-10

# Sixth-power error and obscured pupil: the factor is no longer four
sixth_factor = refocus(rho**6, rho**2)[1]
assert abs(sixth_factor - 2.5) < 1e-9
ring = obscuration + (1 - obscuration) * rho
ring_factor = refocus(ring**4, ring**2, gauss * ring)[1]
ring_ratio = (1 + obscuration**2) / (1 - obscuration**2)
assert abs(ring_factor - np.sqrt(1 + 15 * ring_ratio**2)) < 1e-9

# Focus distances: diffraction integral on the axis, exact propagation angle
z_best = 2 * A / NA**2
cosine = np.sqrt(1 - (NA * rho)**2)


def axial_intensity(z):
    return abs(np.sum(area * np.exp(1j * k * (spherical + z * cosine))))**2


peak = minimize_scalar(lambda z: -axial_intensity(z), bounds=(-60, 100),
                       method="bounded", options={"xatol": 1e-6})
z_exact, exact_factor = refocus(spherical, cosine)
assert abs(peak.x / z_exact - 1) < 0.005   # small-phase expansion
assert abs(peak.x / z_best - 1) < 0.05     # paraxial error of order NA^2/4

# Marginal focus: zero wavefront slope at the edge, in a nearly paraxial lens
small_NA, step = 0.05, 1e-4


def edge_slope(z):
    def path(r):
        return A * r**4 + z * np.sqrt(1 - (small_NA * r)**2)
    return (path(1 + step) - path(1 - step)) / (2 * step)


z_edge = brentq(edge_slope, 0, 10 * A / small_NA**2)
assert abs(z_edge / (4 * A / small_NA**2) - 1) < 0.002  # order NA^2/2
z_marginal = 4 * A / NA**2

# On-axis intensity loss before and after paraxial refocusing
def intensity_loss(path):
    return 1 - abs(np.sum(area * np.exp(1j * k * path)))**2


loss_before = intensity_loss(spherical)
loss_after = intensity_loss(spherical - A * rho**2)
for loss, sigma in ((loss_before, rms_before), (loss_after, rms_after)):
    assert abs(loss / (1 - np.exp(-(k * sigma)**2)) - 1) < 0.02
assert abs(loss_before / loss_after - 16) < 0.32  # higher phase powers

# Nonparaxial defocus formula, aplanatic weight, and immersion contrast
e = NA**2 / 4
alpha = np.arctan(1 / np.sqrt(15))
beta = np.arctan(e / ((1 + e) * np.sqrt(15)))
angle_factor = 1 / np.sin(alpha - beta)
assert abs(exact_factor / angle_factor - 1) < 0.005  # next power of NA^2
weighted_factor = refocus(spherical, cosine, area / np.sqrt(cosine))[1]
sine_max = immersion_NA / water_index
immersion_factor = refocus(rho**4, np.sqrt(1 - (sine_max * rho)**2))[1]
assert exact_factor > 4 and immersion_factor > exact_factor

# Defocus at the resist faces, with best focus at mid-depth
face_defocus = resist_thickness / 2 * NA**2 / 2
rms_face = rms(spherical - A * rho**2 + face_defocus * rho**2)
assert abs(rms_face - np.hypot(rms_after, face_defocus / np.sqrt(12))) < 1e-8

# Grating of equal lines and spaces: focus of largest first image harmonic
rho_order = wavelength / (pitch * NA)
assert rho_order < 1 < 2 * rho_order       # only orders 0, +1, -1 pass
cos_order = np.sqrt(1 - (NA * rho_order)**2)
phase_x = 2 * np.pi * np.arange(64) / 64


def harmonic(z):
    side = np.exp(1j * k * (A * rho_order**4 + z * cos_order))
    field = 0.5 * np.exp(1j * k * z) + 2 / np.pi * np.cos(phase_x) * side
    return np.fft.rfft(abs(field)**2)[1].real / 64


grating = minimize_scalar(lambda z: -harmonic(z), bounds=(-100, 100),
                          method="bounded", options={"xatol": 1e-6})
z_grating = 2 * A * rho_order**2 / NA**2
assert abs(grating.x / z_grating - 1) < 0.02   # paraxial error

# Fine-scale roughness: random ripples on a two-dimensional pupil
rough_rms = np.sqrt(-np.log(1 - flare)) / k
rng = np.random.default_rng(7)
angles = 2 * np.pi * np.arange(1024) / 1024
X = rho[:, None] * np.cos(angles)
Y = rho[:, None] * np.sin(angles)
area2 = np.repeat(area[:, None], 1024, axis=1) / 1024
ripple = np.zeros_like(X)
for _ in range(40):
    q = 2 * np.pi * rng.uniform(20, 40)
    direction, offset = rng.uniform(0, 2 * np.pi, 2)
    ripple += np.cos(q * (X * np.cos(direction) + Y * np.sin(direction))
                     + offset)
ripple *= rough_rms / rms(ripple, area2)
core = abs(np.sum(area2 * np.exp(1j * k * ripple)))**2
assert abs(core - (1 - flare)) < 1e-3
total_before = np.hypot(rms_before, rough_rms)
total_after = np.hypot(rms_after, rough_rms)
map_before = rms(spherical[:, None] + ripple, area2)
map_after = rms((spherical - A * rho**2)[:, None] + ripple, area2)
assert abs(map_before / total_before - 1) < 0.02  # finite ripple sample
assert abs(map_after / total_after - 1) < 0.02

print(f"Wavelength: {wavelength:.1f} nm")
print(f"Numerical aperture: {NA:.2f}")
print(f"Spherical coefficient A: {A:.2f} nm")
print(f"Optimum defocus coefficient B: {B_best:.4f} nm")
print(f"RMS before refocusing: {rms_before:.4f} nm")
print(f"RMS after refocusing: {rms_after:.4f} nm")
print(f"RMS before, in waves: {rms_before / wavelength:.5f}")
print(f"RMS after, in waves: {rms_after / wavelength:.5f}")
print(f"RMS reduction factor: {rms_before / rms_after:.4f}")
print(f"Best focus shift, paraxial: {z_best:.2f} nm")
print(f"Best focus shift, exact defocus: {z_exact:.2f} nm")
print(f"Axial intensity peak: {peak.x:.2f} nm")
print(f"Marginal focus, paraxial formula: {z_marginal:.2f} nm")
print(f"Focus scale lambda/(2 NA^2): {wavelength / (2 * NA**2):.1f} nm")
print(f"On-axis intensity loss before: {100 * loss_before:.3f} %")
print(f"On-axis intensity loss after: {100 * loss_after:.3f} %")
print(f"Intensity loss ratio: {loss_before / loss_after:.2f}")
print(f"Piston counted, B=-A, factor: {raw_factor_same_B:.3f}")
print(f"Piston counted, optimum B/A: {raw_search.x / A:.4f}")
print(f"Piston counted, optimum factor: {raw_factor_best:.3f}")
print(f"Sixth-power error, factor: {sixth_factor:.3f}")
print(f"Obscuration ratio (radius): {obscuration:.2f}")
print(f"Obscured pupil, factor: {ring_factor:.3f}")
print(f"Exact defocus, factor: {exact_factor:.3f}")
print(f"Exact defocus, angle formula: {angle_factor:.3f}")
print(f"With aplanatic weight, factor: {weighted_factor:.3f}")
print(f"Immersion NA: {immersion_NA:.2f}")
print(f"Water index: {water_index:.2f}")
print(f"Immersion lens, exact defocus, uniform weight, factor: {immersion_factor:.2f}")
print(f"Resist thickness: {resist_thickness:.0f} nm")
print(f"Defocus coefficient at resist face: {face_defocus:.3f} nm")
print(f"RMS at resist face: {rms_face:.4f} nm")
print(f"Grating pitch: {pitch:.0f} nm")
print(f"Pupil radius of first order: {rho_order:.3f}")
print(f"Grating best focus, paraxial: {z_grating:.2f} nm")
print(f"Grating best focus, from image: {grating.x:.2f} nm")
print(f"Flare fraction: {100 * flare:.1f} %")
print(f"Roughness RMS for this flare: {rough_rms:.4f} nm")
print(f"Total RMS before refocusing: {total_before:.4f} nm")
print(f"Total RMS after refocusing: {total_after:.4f} nm")
print(f"Total RMS reduction factor: {total_before / total_after:.3f}")
print("tests ok")
```

Printed output:

```
Wavelength: 13.5 nm
Numerical aperture: 0.33
Spherical coefficient A: 1.00 nm
Optimum defocus coefficient B: -1.0000 nm
RMS before refocusing: 0.2981 nm
RMS after refocusing: 0.0745 nm
RMS before, in waves: 0.02208
RMS after, in waves: 0.00552
RMS reduction factor: 4.0000
Best focus shift, paraxial: 18.37 nm
Best focus shift, exact defocus: 17.89 nm
Axial intensity peak: 17.89 nm
Marginal focus, paraxial formula: 36.73 nm
Focus scale lambda/(2 NA^2): 62.0 nm
On-axis intensity loss before: 1.910 %
On-axis intensity loss after: 0.120 %
Intensity loss ratio: 15.88
Piston counted, B=-A, factor: 2.449
Piston counted, optimum B/A: -0.7500
Piston counted, optimum factor: 4.000
Sixth-power error, factor: 2.500
Obscuration ratio (radius): 0.20
Obscured pupil, factor: 4.313
Exact defocus, factor: 4.119
Exact defocus, angle formula: 4.109
With aplanatic weight, factor: 4.126
Immersion NA: 1.35
Water index: 1.44
Immersion lens, exact defocus, uniform weight, factor: 7.25
Resist thickness: 30 nm
Defocus coefficient at resist face: 0.817 nm
RMS at resist face: 0.2473 nm
Grating pitch: 60 nm
Pupil radius of first order: 0.682
Grating best focus, paraxial: 8.54 nm
Grating best focus, from image: 8.43 nm
Flare fraction: 4.0 %
Roughness RMS for this flare: 0.4341 nm
Total RMS before refocusing: 0.5266 nm
Total RMS after refocusing: 0.4405 nm
Total RMS reduction factor: 1.196
tests ok
```
